Dear colleague,

Suppose that electrons and holes in the multiplication region of your diode share one ionisation coefficient $a(x)$. A pair created anywhere in that region then triggers an avalanche with the same probability $P$, and $P$ is the largest root in $[0,1]$ of
\begin{equation}
P = 1-e^{-NP}, \qquad N=\int_0^w a(x)\,dx .
\label{main}
\end{equation}
This root is positive if $N>1$ and zero if $N\le 1$. The derivation counts the pairs generation by generation.

\textbf{Premises.} The region extends over $0<x<w$. Electrons drift towards $+x$ and holes towards $-x$. I use the following premises.

(i) On a path element $dx$ a carrier of either kind creates one new pair with probability $a(x)\,dx$, independently of its own past and of all other carriers. The function $a(x)$ is bounded and piecewise continuous, and $N>0$.

(ii) A carrier that has ionised continues on its way. Each carrier reaches its edge of the region and leaves there. New pairs come from ionisation by these carriers and from no other source.

(iii) The field, and with it $a(x)$, stays fixed while the avalanche develops.

A pair ``triggers'' if the total number of its descendants is infinite.

\textbf{The children of one pair.} Call the pairs created directly by the electron and the hole of a given pair its children. Let the parent pair start at $x$, and let $g(y)$ be the mean of $s^{K}$, where $K$ is the number of pairs its electron has created between $x$ and $y$, and $0\le s\le 1$. On the next element $dy$ the electron creates one pair with probability $a\,dy$, which multiplies $s^K$ by $s$, and none with probability $1-a\,dy$. Since this step is independent of the past,
\begin{equation}
\frac{dg}{dy}=-(1-s)\,a(y)\,g(y),\qquad g(x)=1,
\end{equation}
and therefore
\begin{equation}
g(w)=\exp\left[-(1-s)\int_x^w a(y)\,dy\right].
\label{electron}
\end{equation}
The hole travels from $x$ to $0$, and the same argument gives the same expression with the integral taken from $0$ to $x$. The two carriers act independently, so their factors multiply. The two integrals add up to $N$, and the total number $K$ of children obeys
\begin{equation}
\langle s^{K}\rangle = e^{-(1-s)N}.
\label{children}
\end{equation}
This is the generating function of a Poisson number with mean $N$. The starting point $x$ has dropped out: what the electron loses in path, the hole gains.

Here the equality of the coefficients enters. With separate coefficients $\alpha(x)$ for electrons and $\beta(x)$ for holes, the mean number of children would be
\begin{equation}
m(x)=\int_x^w\alpha\,dy+\int_0^x\beta\,dy,\qquad \frac{dm}{dx}=\beta(x)-\alpha(x),
\end{equation}
with the derivative taken where both coefficients are continuous. It vanishes there if and only if the two coefficients agree.

\textbf{From children to generations.} Let the first pair be generation 0, its children generation 1, and so on. Let $P_n$ be the probability that generation $n$ contains at least one pair. Then $P_0=1$, whatever the starting point. Suppose that $P_n$ does not depend on the starting point. Generation $n+1$ is empty if each of the $K$ children, wherever it was born, has an empty $n$th generation of its own. The children's families develop independently, so this has probability $\langle(1-P_n)^K\rangle$. Equation (\ref{children}) with $s=1-P_n$ gives
\begin{equation}
P_{n+1}=1-e^{-NP_n}.
\label{recursion}
\end{equation}
Hence $P_{n+1}$ does not depend on the starting point either, and by induction this holds for all $n$.

A generation can be occupied if the one before it is, so $P_n$ does not increase with $n$. It is bounded below by zero and has a limit $P$. Each generation is finite with probability one, so the number of descendants is infinite precisely when no generation is empty, apart from events of probability zero. The limit $P$ is therefore the triggering probability. Taking $n\to\infty$ in (\ref{recursion}) yields (\ref{main}).

\textbf{Which root.} Equation (\ref{main}) has the root zero for every $N$, so the choice of root needs an argument. Let $r$ be any root in $[0,1]$. Then $r\le P_0$. If $r\le P_n$, the right-hand side of (\ref{recursion}), which increases with $P_n$, gives
\begin{equation}
r=1-e^{-Nr}\le 1-e^{-NP_n}=P_{n+1}.
\end{equation}
So $r\le P_n$ for all $n$, and $r\le P$. The triggering probability is the largest root.

\textbf{The threshold.} Define $f(q)=1-e^{-Nq}-q$. Then
\begin{equation}
f(0)=0,\quad f'(q)=Ne^{-Nq}-1,\quad f''(q)=-N^2e^{-Nq}<0 .
\end{equation}
If $N\le1$, then $f'(q)<0$ for all $q>0$. There is no positive root, and $P=0$. If $N>1$, then $f$ rises from zero at the origin, while $f(1)=-e^{-N}<0$. A root lies in between, and strict concavity allows no further positive one. This root is $P$. Concavity also gives $f'(P)<0$ there, because $f$ vanishes at both $0$ and $P$. With $e^{-NP}=1-P$ this reads
\begin{equation}
N(1-P)<1 .
\label{branch}
\end{equation}

For $N>1$, equation (\ref{main}) can be solved for $N$:
\begin{equation}
N=-\frac{\ln(1-P)}{P}=1+\frac{P}{2}+\frac{P^2}{3}+\dots
\label{inverse}
\end{equation}
All coefficients of the series are positive, so $P$ grows with $N$. It starts from zero at $N=1$ with $P/(N-1)\to2$. To solve for $P$, multiply $1-P=e^{-NP}$ by $-Ne^{-N(1-P)}$:
\begin{equation}
-N(1-P)\,e^{-N(1-P)}=-Ne^{-N}.
\end{equation}
By (\ref{branch}) the quantity $-N(1-P)$ exceeds $-1$, which selects the principal branch $W_0$ of the Lambert function, defined by $W_0(z)e^{W_0(z)}=z$ and $W_0\ge-1$. Hence
\begin{equation}
P=1+\frac{W_0(-Ne^{-N})}{N},\qquad N>1 .
\label{lambert}
\end{equation}

\textbf{A single carrier.} The probability is independent of position for a pair, while that for a lone carrier depends on where it starts. Let $A(x)=\int_x^w a\,dy$. An electron starting at $x$ fails to trigger if all its children fail. Equation (\ref{electron}) with $s=1-P$, and its counterpart for the hole, give
\begin{equation}
P_e(x)=1-e^{-PA(x)},\qquad P_h(x)=1-e^{-P[N-A(x)]}.
\label{single}
\end{equation}
Their product rule returns the pair result:
\begin{equation}
(1-P_e)(1-P_h)=e^{-NP}=1-P .
\end{equation}
An electron entering at $x=0$ has $A=N$ and triggers with the full probability $P$. So does a hole entering at $x=w$. Differentiating (\ref{single}) where $a$ is continuous gives
\begin{equation}
\frac{dP_e}{dx}=-a\,(1-P_e)\,(P_e+P_h-P_eP_h),
\end{equation}
which is the local balance for the electron: it can gain a triggering descendant through each pair it creates.

\textbf{Response to the field.} Differentiating (\ref{main}) with respect to $N$ gives $dP/dN=(1-P)(P+N\,dP/dN)$, so
\begin{equation}
\frac{dP}{dN}=\frac{P(1-P)}{1-N(1-P)},
\label{slope}
\end{equation}
and the denominator is positive by (\ref{branch}).

\textbf{Numerical illustration.} Take a model of a thin silicon junction with $w=0.3~\mu$m, a uniform field of magnitude $F=600$ kV/cm, and equal coefficients of the assumed form
\begin{equation}
a=a_\infty e^{-F_0/F},\qquad N=a_\infty w\,e^{-F_0/F},
\end{equation}
with the assumed parameters $a_\infty=50~\mu\mathrm{m}^{-1}$ and $F_0=1400$ kV/cm. The numbers below are results of this model. The coefficient is $a=4.85~\mu\mathrm{m}^{-1}$, and $N=1.45$, which lies above the threshold. Equation (\ref{lambert}) gives
\begin{equation}
P=0.552 .
\end{equation}
A pair triggers with this probability wherever it is created in the region. A lone electron released at the mid-plane, where $A=N/2$, triggers with $P_e=1-\sqrt{1-P}=0.331$.

Setting $N=1$ gives the threshold field $F_b=F_0/\ln(a_\infty w)=517$ kV/cm. At the operating field, (\ref{slope}) and $dN/d\ln F=NF_0/F$ give
\begin{equation}
\frac{dP}{d\ln F}=\frac{F_0}{F}\,\frac{NP(1-P)}{1-N(1-P)}=2.41 .
\end{equation}
To first order, raising the field by 1\,\% at fixed width therefore raises the triggering probability by 0.0241.